Question: How do rings of bonds shape the local density of states?

Take a tight-binding solid with one s orbital per atom and a hopping integral β between nearest neighbours. Why can the moments μₚ of the local density of states be found by counting closed paths, without solving for any eigenstate? How do triangles and four-membered rings enter, and where does μ₃ = 48β³ for the fcc lattice come from? I would also like to know what the combination s = μ₄/μ₂² − μ₃²/μ₂³ − 1 says about the shape. Is s < 1 enough to conclude that there are two peaks?

Answer

The p-th moment is a diagonal matrix element of the p-th power of the Hamiltonian, measured from the on-site energy, and such an element is a sum over closed paths of p steps. Rings supply the paths that repeat no site. The number s measures how far the distribution is from a pair of sharp levels.

1. Premises and definitions

(a) The electrons are independent, and spin is left out. Each of N sites carries one real orbital |i⟩. These orbitals are orthonormal and span the state space, so Σⱼ |j⟩⟨j| = 1.

(b) The Hamiltonian H is real and symmetric, with on-site energies εᵢ = ⟨i|H|i⟩.

(c) All on-site energies equal ε. The element ⟨i|H|j⟩ equals β < 0 for bonded sites and vanishes for other pairs of distinct sites. The network of bonds is connected, and site i has zᵢ neighbours, a number that stays bounded as N grows.

(d) Every site has the same number z of neighbours.

Let |ψₘ⟩ be the orthonormal eigenstates of H, with energies Eₘ. The local density of states on site i counts each level with its weight on that site:

ρᵢ(E) = Σₘ |⟨i|ψₘ⟩|² δ(E − Eₘ).   (1)

Its moments about the on-site energy are

μₚ = ∫ (E − εᵢ)ᵖ ρᵢ(E) dE,   p = 0, 1, 2, …   (2)

2. The moments theorem

Insert (1) into (2) and integrate over the delta functions:

μₚ = Σₘ ⟨i|ψₘ⟩ (Eₘ − εᵢ)ᵖ ⟨ψₘ|i⟩.

By the spectral theorem, Σₘ |ψₘ⟩(Eₘ − εᵢ)ᵖ⟨ψₘ| is the operator (H − εᵢ)ᵖ. Hence

μₚ = ⟨i|(H − εᵢ)ᵖ|i⟩.   (3)

The eigenstates have dropped out. In particular μ₀ = 1 and μ₁ = 0, so ρᵢ is a normalised distribution with mean εᵢ and variance μ₂.

Now write V = H − εᵢ and V(j,k) = ⟨j|V|k⟩, and insert the completeness relation of (a) between each pair of neighbouring factors in Vᵖ:

μₚ = Σ V(i,j₁) V(j₁,j₂) … V(jₚ₋₁,i).   (4)

The sum runs over all intermediate sites j₁, …, jₚ₋₁. Each term belongs to a path of p steps that starts and ends at i, and its value is the product of the matrix elements along that path. Equations (3) and (4) are the moments theorem, and they rest on (a) and (b) alone.

With (c), the diagonal of V vanishes and every step along a bond gives a factor β. Therefore

μₚ = Wₚ βᵖ,   (5)

where Wₚ is the number of closed p-step paths along bonds from i. A path may revisit sites, and two paths are different if their ordered sequences of sites differ.

These counts determine ρᵢ. By Gershgorin's theorem, all levels lie within |β| times the largest coordination number of ε. On that bounded interval every continuous function is a uniform limit of polynomials, by Weierstrass's theorem. The moments thus fix the integral of every continuous function against ρᵢ, and so fix the distribution.

For an infinite crystal, take periodic boundary conditions and let the cell grow. Once no p-step path can wind around the cell, Wₚ stops changing. Every moment therefore converges, and the limiting distribution obeys (5) with the paths counted on the infinite lattice.

3. Counting paths of two, three and four steps

A ring of r sites is a cycle of r ≥ 3 distinct sites, each bonded to the next, counted once regardless of starting point and direction. It need not be planar, and it may have further bonds across it. Let nᵣ be the number of such rings through i.

A closed path of two steps is i → j → i, with one choice for each neighbour:

μ₂ = zᵢ β².   (6)

In a path i → j → k → i, each pair of sites is joined by a step, so all three are distinct and form a triangle. Each triangle can be traversed in two directions:

μ₃ = 2n₃ β³.   (7)

In a path i → j → k → l → i, consecutive sites differ, which leaves k = i and l = j as the possible coincidences. The paths fall into three disjoint classes.

• k = i. The path makes two separate trips to a neighbour and back. Since j and l are chosen independently, there are zᵢ² such paths.

• k ≠ i and l = j. The path goes two steps out and retraces them. For each neighbour j there are zⱼ − 1 choices of k.

• k ≠ i and l ≠ j. All four sites are distinct and form a ring. The two directions give 2n₄ paths.

Adding the classes, with j running over the neighbours of i, gives

μ₄ = [zᵢ² + Σⱼ (zⱼ − 1) + 2n₄] β⁴.   (8)

Under (d) the first two terms are z² + z(z − 1), so

μ₄ = [z(2z − 1) + 2n₄] β⁴.   (9)

To find the ring numbers, let cₖ be the number of neighbours that site k shares with i. A triangle through i consists of a neighbour k and a shared neighbour, and it is found twice in this way, once from each of its other corners. A four-ring through i has one site k opposite i, and is completed by an unordered pair of shared neighbours. Thus

n₃ = ½ Σₖ cₖ   (k bonded to i),
n₄ = ½ Σₖ cₖ(cₖ − 1)   (all k ≠ i).   (10)

4. What rings do to the distribution

A ring of r sites through i adds 2βʳ to μᵣ, one βʳ for each direction, and cannot be completed in fewer steps. Two consequences for the shape follow from the path counting.

First, ρᵢ is symmetric about ε precisely when the network has no ring with an odd number of sites. Reflection about ε reverses the odd moments and keeps the even ones, so symmetry is equivalent to the vanishing of all odd moments. If there is an odd ring, a path from i to the ring, around it and back along the same route has odd length. By (5) nothing can cancel it, so an odd moment is nonzero. Conversely, an odd closed path that repeats a site splits there into two shorter closed paths, one of them odd. Repeating this splitting ends at an odd ring.

Second, compare two networks with the same ε, β and z, and suppose that the difference Δρ of their local densities is piecewise continuous and not zero. If their moments agree through order p − 1, then Δρ changes sign at least p times. For if it changed sign fewer times, a polynomial of degree below p could be given the same sign changes. Its product with Δρ would have a nonzero integral, whereas the equal moments make that integral zero. By (6), (7) and (9), a change in n₃ therefore produces at least three sign changes in Δρ. A change in n₄ at fixed n₃ produces at least four.

5. The shape parameter s

For μ₂ > 0, introduce the scaled energy x = (E − ε)/√μ₂, and write av[…] for an average over ρᵢ. Then

av[x] = 0,   av[x²] = 1,   av[x³] = γ,   av[x⁴] = κ,

with γ = μ₃/(√μ₂)³ and κ = μ₄/μ₂². The parameter in the question is s = κ − γ² − 1.

Consider the polynomial Q(x) = x² − γx − 1. It satisfies av[Q] = 1 − 0 − 1 = 0 and av[xQ] = γ − γ − 0 = 0. In av[Q²] = av[(x² − γx − 1)Q] the last two terms therefore drop out, leaving

av[Q²] = av[x²Q] = κ − γ² − 1 = s.   (11)

So s ≥ 0, and s = 0 precisely when all the weight sits at the two roots of Q,

x± = γ/2 ± √(1 + γ²/4).   (12)

Normalisation and zero mean then fix the weights of these two levels:

w₊ = −x₋/(x₊ − x₋),   w₋ = x₊/(x₊ − x₋).   (13)

On this pair of levels x² = γx + 1, so its second, third and fourth moments are 1, γ and γ² + 1. For any ρᵢ, the pair thus reproduces μ₀ to μ₃, and its fourth moment falls short of μ₄ by sμ₂².

A small s forces the weight to gather near the two roots. They are at least 2 apart, so any x is at least 1 away from the farther one. If x is at least a distance d from both, then |Q| = |x − x₊||x − x₋| ≥ d. By (11), the total weight at such points is at most s/d². This is the sense in which small s means a bimodal distribution.

The roots also bound the band edges. Since av[Q] = av[xQ] = 0, we have av[(x − x₊)(x − x₋)²] = 0. If all the weight lay below x₊, this would force it all onto x₋, contradicting the unit variance. The spectrum therefore reaches at least up to x₊ and, by the same argument, at least down to x₋. In energy units these points are

E± = ε + μ₃/(2μ₂) ± √[μ₂ + μ₃²/(4μ₂²)].   (14)

Finally, under (a) to (d), insert (6), (7) and (9), remembering that β < 0:

γ = −2n₃/(√z)³,
s = 1 − 1/z + 2n₄/z² − 4n₃²/z³.   (15)

Without triangles and four-rings, s = 1 − 1/z. At fixed z and n₃, four-rings raise s. At fixed z and n₄, triangles lower s and make the skewness γ negative.

6. What the value of s proves about peaks

Suppose that ρᵢ is symmetric and single-peaked, meaning that it does not increase with |E − ε|. Slicing its graph horizontally writes it as a mixture of normalised rectangles centred on ε, with half-widths L and non-negative weights. A rectangle has second moment L²/3 and fourth moment L⁴/5. The mean of L⁴ over the mixture is at least the square of the mean of L², so κ ≥ 9/5. With γ = 0 this gives

s ≥ 4/5   for a symmetric, single-peaked density.   (16)

In a network without odd rings, s < 4/5 therefore rules out a single peak. If also n₄ = 0, equation (15) shows that this happens for z ≤ 4. That covers the infinite chain, the honeycomb net and the diamond lattice, with z = 2, 3 and 4. Each has two sublattices with all bonds running between them, and no two of its sites share two neighbours.

To place the value s = 1, take densities proportional to (1 − u²)^λ on −1 < u < 1, where u is a scaled energy and λ > −1. The derivative of uᵖ⁻¹(1 − u²)^(λ+1) integrates to zero, which for even p ≥ 2 gives the recurrence

av[uᵖ] = av[uᵖ⁻²] (p − 1)/(p + 2λ + 1).

Hence av[u²] = 1/(2λ + 3) and av[u⁴] = 3/[(2λ + 3)(2λ + 5)], so that

s = 4(λ + 1)/(2λ + 5).

For λ < 0 the density has peaks at both edges and s < 4/5. The semi-ellipse, λ = 1/2, has s = 1. For 0 < λ < 1/2 there is a single peak although s < 1. In the other direction, the density ½|u| exp(−|u|) on the whole real line has two peaks, yet s = 5!/(3!)² − 1 = 7/3.

Thus s < 1 says that a distribution is closer to two sharp levels than a semi-ellipse is, as measured by (11). That inequality by itself does not fix the number of peaks.

7. Numerical illustration: the fcc s band

Measure positions in units of a/2, where a is the cubic lattice constant. The sites are the integer triples with an even sum. The neighbours of the origin are (±1, ±1, 0) and their permutations, so z = 12. Apart from the origin, two steps reach four types of site:

• Type (1,1,0): 12 sites with cₖ = 4. The shared neighbours are (1,0,±1) and (0,1,±1).

• Type (2,0,0): 6 sites with cₖ = 4. The shared neighbours are (1,±1,0) and (1,0,±1).

• Type (2,1,1): 24 sites with cₖ = 2. The shared neighbours are (1,1,0) and (1,0,1).

• Type (2,2,0): 12 sites with cₖ = 1. The shared neighbour is (1,1,0).

Together with the z returns to the origin, these account for all z² = 144 two-step paths. Equation (10) gives

n₃ = ½ × 12 × 4 = 24,
n₄ = 12 × 6 + 6 × 6 + 24 × 1 = 132.

Equations (6), (7) and (9) then yield

μ₂ = 12β²,   μ₃ = 48β³,   μ₄ = (276 + 264)β⁴ = 540β⁴.

The same moments follow from the Bloch states. For the wave vector (2/a)(X, Y, Z), summing the phase factors of the neighbours gives

E = ε + 4βf,   f = cos X cos Y + cos Y cos Z + cos Z cos X.   (17)

All sites are equivalent, so μₚ is the mean of (4βf)ᵖ with X, Y and Z uniform between −π and π, a cube with the volume of two Brillouin zones over which f is periodic. Odd powers of a cosine average to zero, its square to 1/2 and its fourth power to 3/8.

In f², the three squared terms survive. In f³, the product of all three terms survives, with coefficient 6. In f⁴, the three fourth powers survive, as do three products of two squares, each with coefficient 6. Therefore

μ₂/β² = 4² × 3 × (1/2)² = 12,
μ₃/β³ = 4³ × 6 × (1/2)³ = 48,
μ₄/β⁴ = 4⁴ × [3 × (3/8)² + 3 × 6 × (3/8) × (1/2)²] = 540,

in agreement with the path counts. Since f is linear in each cosine, its extremes occur where every cosine is ±1. They are 3 and −1, so the band runs from ε + 12β to ε − 4β.

Now choose ε as the zero of energy and take an assumed model value β = −0.5 eV. The moments of this model are

μ₂ = 3 eV²,   μ₃ = −6 eV³,   μ₄ = 33.75 eV⁴.

The skewness is γ = −1.15. Equations (13) and (14) give levels at E₋ = −3 eV and E₊ = 1 eV, with weights 0.25 and 0.75. The band edges, −6 eV and 2 eV, lie outside these levels, as section 5 requires. The band extends three times as far below ε as above it, an asymmetry that section 4 traces to the odd rings.

In (15), the ring-free part, the four-ring term and the triangle term give, in that order,

s = 0.917 + 1.833 − 1.333 = 1.417.

The 132 four-rings through each site outweigh its 24 triangles and raise s from the ring-free value 11/12 to 17/12.